# Esaki-Tsu drift velocity and critical field of a 10 nm superlattice

## Question

I have to show that electrons in a cosine miniband drift with a velocity proportional to $\omega_B\tau/(1+\omega_B^2\tau^2)$, and then find the critical field, where this velocity peaks, for a superlattice of period 10 nm.

Without scattering I get a velocity that oscillates as $\sin\omega_B t$. Its average over a period is zero, so I see no drift at all. I know that $\tau$ must enter through collisions, but not which average to take. I am also given only the period. Is that enough to find the field? And does the peak mean that electrons complete Bloch oscillations there?

## Answer

The average you need runs over the time since each electron's last collision. Short times since the last collision are more probable than long ones, so each forward half of the oscillation counts more than the backward half that follows it, and this leaves a net drift. The period alone does not fix the critical field: you also need the scattering time.

### Motion between collisions

Take one miniband of full width $\Delta$ and period $d$,

$$E(k)=-\frac{\Delta}{2}\cos kd .$$

Let the field have magnitude $F$ and point along $-x$. The electron charge is $-e$, so the force is $+eF$ along $+x$, and positive velocities below are velocities along the force. The group velocity is

$$v(k)=\frac1\hbar\frac{dE}{dk}=\frac{\Delta d}{2\hbar}\sin kd .$$

The field does work at the rate $eFv$, and the band energy changes at the rate $(dE/dk)\,\dot k=\hbar v\dot k$. Equating the two gives $\hbar\dot k=eF$ wherever $v\neq0$. At $k=0$ both rates vanish and the balance alone says nothing, but the law holds there too. The operator that shifts the electron by one period commutes with the band energy and changes the field energy $-eFx$ by $eFd$ in magnitude, so its phase, which is $kd$, advances at the constant rate $eFd/\hbar$ for every $k$. An electron that starts at the miniband bottom, $k=0$, therefore has

$$kd=\omega_B t,\qquad \omega_B=\frac{eFd}{\hbar},\qquad v(t)=\frac{\Delta d}{2\hbar}\sin\omega_B t .$$

Integrating from $0$ to $t$, and using $\Delta d/(2\hbar\omega_B)=\Delta/(2eF)$, gives the displacement

$$x(t)=\frac{\Delta}{2eF}\,(1-\cos\omega_B t).$$

This is the oscillation you found.

### The collision average

Assume that collisions occur at random with a constant rate $1/\tau$, and that each one returns the electron to $k=0$. This is a strong assumption: a single time $\tau$ describes the loss of both momentum and energy.

Look at all electrons at one moment in the steady state. For the last collision to lie between $t$ and $t+dt$ in the past, a collision must have happened in that interval, with probability $dt/\tau$, and none since, with probability $e^{-t/\tau}$. The drift velocity is therefore

$$v_d=\int_0^\infty\frac{dt}{\tau}\,e^{-t/\tau}\,v(t)
=\frac{\Delta d}{2\hbar}\,J,\qquad J=\int_0^\infty e^{-s}\sin(as)\,ds,$$

with $s=t/\tau$ and $a=\omega_B\tau$. Define also $K=\int_0^\infty e^{-s}\cos(as)\,ds$. Integrating each by parts, with $e^{-s}$ as the factor that is integrated, gives

$$J=\big[-e^{-s}\sin as\big]_0^\infty+a\int_0^\infty e^{-s}\cos(as)\,ds=aK,$$

$$K=\big[-e^{-s}\cos as\big]_0^\infty-a\int_0^\infty e^{-s}\sin(as)\,ds=1-aJ .$$

Inserting the second into the first, $J=a-a^2J$, so $J=a/(1+a^2)$ and $K=1/(1+a^2)$. Hence

$$\boxed{v_d=\frac{\Delta d}{2\hbar}\,\frac{\omega_B\tau}{1+\omega_B^2\tau^2}}$$

You can check this by following single flights. Flight times have the same density $e^{-t/\tau}/\tau$, with mean $\tau$. The mean distance per flight is

$$\langle x\rangle=\frac{\Delta}{2eF}(1-K)=\frac{\Delta}{2eF}\,\frac{a^2}{1+a^2}.$$

Dividing by $\tau$ and using $eF\tau=\hbar a/d$ gives the boxed result again.

### The critical field

The field enters through $a$, so differentiate with respect to $a$:

$$\frac{d}{da}\,\frac{a}{1+a^2}=\frac{(1+a^2)-2a^2}{(1+a^2)^2}=\frac{1-a^2}{(1+a^2)^2}.$$

This is positive for $a<1$ and negative for $a>1$, so the maximum is at $\omega_B\tau=1$. There the fraction equals $1/2$, and

$$F_c=\frac{\hbar}{e\,d\,\tau},\qquad v_p=\frac{\Delta d}{4\hbar}.$$

The width $\Delta$ sets the height of the peak but not its position. Above $F_c$ the electrons drift more slowly as the field grows: the differential velocity $dv_d/dF$ is negative.

### Numbers for a 10 nm period

Since $\tau$ is not given, I choose round model values: $\tau=0.5$ ps and $\Delta=40$ meV. At the peak $\omega_B=1/\tau=2.0\times10^{12}$ rad/s, and the energy drop over one period is $eF_cd=\hbar/\tau=1.316$ meV. Dividing the corresponding voltage by the period,

$$F_c=\frac{1.316\times10^{-3}\ \text{V}}{10\times10^{-9}\ \text{m}}=1.316\times10^{5}\ \text{V/m}=1.316\ \text{kV/cm}.$$

The prefactor $\Delta d/2\hbar$ is $3.04\times10^5$ m/s, so $v_p$ is half of that, $1.52\times10^5$ m/s. At other fields:

| $F/F_c$ | $F$ (kV/cm) | $v_d$ ($10^5$ m/s) |
|---|---|---|
| 0.25 | 0.329 | 0.715 |
| 0.5 | 0.658 | 1.215 |
| 1 | 1.316 | 1.519 |
| 2 | 2.633 | 1.215 |
| 4 | 5.266 | 0.715 |

The values pair up because $a/(1+a^2)$ is unchanged when $a$ is replaced by $1/a$.

For the same period, $\tau=0.1$ ps gives $F_c=6.58$ kV/cm and $\tau=1$ ps gives $0.658$ kV/cm. An answer quoted for "10 nm" without a scattering time therefore contains a hidden choice of $\tau$.

### Weak and strong fields

For $a\ll1$ the denominator is close to 1, and

$$v_d\approx\frac{\Delta d}{2\hbar}\,\frac{eFd\tau}{\hbar}=\frac{e\tau}{m^*}F,\qquad m^*=\frac{2\hbar^2}{\Delta d^2}.$$

This $m^*$ is the mass at the miniband bottom: expanding the cosine gives $E\approx-\Delta/2+\Delta d^2k^2/4$, and the last term must equal $\hbar^2k^2/2m^*$. Here $m^*=0.0381$ electron masses, and the mobility $e\tau/m^*$ is $2.31\times10^4$ cm²/(V s). Weak fields thus give ordinary ohmic transport.

This mass also shows a limit of the example. Coupling to higher minibands makes the mass at the bottom of the lowest miniband heavier than that of the host material, which is 0.067 electron masses in GaAs. Since $m^*\propto1/\Delta$ at fixed period, a cosine miniband with a 10 nm period in GaAs must be narrower than about 23 meV. The values for $\Delta=40$ meV therefore illustrate the formulas and do not describe a GaAs superlattice. Real 10 nm GaAs superlattices can have wider minibands than 23 meV, but these are not cosines. A Kronig–Penney model of GaAs/Al$_{0.3}$Ga$_{0.7}$As (barrier height 240 meV, masses 0.067 and 0.092) with a 0.6 nm barrier gives a width of 42 meV, a bottom mass of 0.071, a peak at $\omega_B\tau\approx1.15$ and a peak velocity of about $0.72\,\Delta d/4\hbar$. Even a 2 nm barrier, with a width of 22 meV, gives a bottom mass of 0.098 against 0.070 from the cosine formula, a peak at $\omega_B\tau\approx1.08$ and a peak velocity about 14 % below $\Delta d/4\hbar$.

For $a\gg1$ the fraction tends to $1/a$, so

$$v_d\approx\frac{\Delta d}{2\hbar}\,\frac{\hbar}{eFd\tau}=\frac{\Delta}{2eF\tau}.$$

Energy balance explains this decrease. The mean energy gained per flight is

$$eF\langle x\rangle=\frac{\Delta}{2}\,\frac{a^2}{1+a^2},$$

which cannot exceed $\Delta/2$. Once this gain has saturated, a stronger force must go with a shorter mean distance per flight.

### Are there complete Bloch oscillations at the peak?

For most electrons, no. At $F_c$ we have $kd=t/\tau$, so a flight reaches a given value $kd=\theta$ with probability $e^{-\theta}$. Only $e^{-\pi}=4.3\,\%$ of flights reach the zone boundary $kd=\pi$, which is half an oscillation. The mean distance per flight is $v_p\tau=76$ nm, a quarter of the full excursion $\Delta/(eF_c)=304$ nm.

What matters is the part of the band with negative effective mass, where $d^2E/dk^2=(\Delta d^2/2)\cos kd$ is negative. It begins at $kd=\pi/2$, and $e^{-\pi/2}=21\,\%$ of flights get that far. To see why so few suffice, differentiate $J$ under the integral sign:

$$\frac{dJ}{da}=\int_0^\infty s\,e^{-s}\cos(as)\,ds .$$

The factor $s$ appears because a small increase in field shifts $k$ in proportion to the time since the last collision. Electrons that have travelled longest respond most, and this gives the negative-mass region extra weight. At $a=1$ its contribution cancels that of the positive-mass regions.

### Thermal electrons

Returning every electron to $k=0$ is the cold limit for a low electron density. At temperature $T$, let collisions restore the equilibrium distribution $f_0$ instead. With $\theta=kd$, the steady Boltzmann equation $(eF/\hbar)\,\partial f/\partial k=-(f-f_0)/\tau$ becomes

$$a\,\frac{\partial f}{\partial\theta}=f_0-f .$$

Normalise $f$ and $f_0$ to one over the zone. Multiply by $\sin\theta$ or $\cos\theta$ and integrate the left side by parts; the boundary terms vanish because $f$ is periodic. Since $f_0$ is even, $\langle\sin\theta\rangle_0=0$, and

$$-a\langle\cos\theta\rangle=-\langle\sin\theta\rangle,\qquad
a\langle\sin\theta\rangle=\langle\cos\theta\rangle_0-\langle\cos\theta\rangle .$$

Eliminating $\langle\cos\theta\rangle$ gives $\langle\sin\theta\rangle=\langle\cos\theta\rangle_0\,a/(1+a^2)$. The earlier drift velocity is simply multiplied by $\langle\cos\theta\rangle_0$.

For nondegenerate electrons whose transverse energy adds to $E(k)$, the transverse motion factors out and $f_0\propto e^{z\cos\theta}$ with $z=\Delta/2k_BT$. Then

$$\langle\cos\theta\rangle_0=\frac{\int_{-\pi}^{\pi}\cos\theta\,e^{z\cos\theta}d\theta}{\int_{-\pi}^{\pi}e^{z\cos\theta}d\theta}=\frac{I_1(z)}{I_0(z)},$$

where $I_0$ and $I_1$ are modified Bessel functions. At 300 K, $z=0.774$ and the factor is $0.36$, so the peak velocity falls to $0.55\times10^5$ m/s. The critical field stays the same as long as $\tau$ does; if $\tau$ changes with temperature, $F_c$ moves with it.

### Where the result stops applying

Within one miniband the law $\hbar\dot k=eF$ between collisions holds at any field. The collision model is the part that needs $eFd\ll\Delta$. As $eFd$ approaches $\Delta$, the excursion $\Delta/(eF)$ shrinks to a single period and the energy drop per period matches the miniband width, so treating collisions as instantaneous, field-independent resets to a definite $k$ is no longer justified. In the example $eF_cd/\Delta=0.033$, so the peak lies well inside the allowed range. Since $eF_cd=\hbar/\tau$, this also says that collision broadening is small compared with the miniband width. With much stronger scattering or a much narrower miniband, this derivation no longer supports the predicted peak.

The values of $F_c$ and $v_p$ are exact only for a pure cosine band; the higher harmonics of a real miniband shift the peak, the more so the thinner the barrier. The derivation also excludes tunnelling into higher minibands, and it does not cover separate relaxation times for momentum and energy. Finally, it gives the velocity in a uniform field; whether the field in a real sample stays uniform above $F_c$ is a separate question.

The numerical check below tests the collision average, the peak and the thermal factor. It also follows a Gaussian wave packet with a position spread of 15 periods (a narrower packet deviates more) on a tight-binding chain at $F_c$: at the times sampled, its centre stays within 0.02 periods of the $x(t)$ used here, for a full excursion of about 30 periods.

## Calculated quantities

```
period d = 10.0 nm
miniband width = 40.0 meV
scattering time tau = 0.50 ps
critical field F_c = 1.3164 kV/cm
critical field F_c = 1.3164e+05 V/m
peak drift velocity (cold start) = 1.5193e+05 m/s
velocity prefactor width*d/(2 hbar) = 3.0385e+05 m/s
omega_B at F_c = 2.0000e+12 rad/s
Bloch period at F_c = 3.1416 ps
band-bottom mass = 0.03810 electron masses
low-field mobility = 2.3082e+04 cm^2/(V s)
drift velocity from the collision average:
  F/F_c = 0.25: F = 0.3291 kV/cm, v_d = 7.1495e+04 m/s
  F/F_c = 0.50: F = 0.6582 kV/cm, v_d = 1.2154e+05 m/s
  F/F_c = 1.00: F = 1.3164 kV/cm, v_d = 1.5193e+05 m/s
  F/F_c = 2.00: F = 2.6328 kV/cm, v_d = 1.2154e+05 m/s
  F/F_c = 4.00: F = 5.2657 kV/cm, v_d = 7.1495e+04 m/s
peak velocity from random flights = 1.520e+05 m/s
mean distance per flight at F_c = 75.96 nm
full Bloch excursion at F_c = 303.9 nm
largest packet deviation on the chain = 0.0169 periods
flights reaching kd > pi/2 at F_c = 20.79 %
flights reaching kd > pi at F_c = 4.32 %
energy drop per period e*F_c*d = 1.3164 meV
ratio e*F_c*d/width = 0.0329
temperature of thermal case = 300 K
width/(2 kB T) = 0.7736
thermal factor I1/I0 = 0.3605
thermal peak velocity (Boltzmann grid) = 5.4769e+04 m/s
critical field at the same period for other scattering times:
  tau = 0.1 ps: F_c = 6.5821 kV/cm
  tau = 0.5 ps: F_c = 1.3164 kV/cm
  tau = 1.0 ps: F_c = 0.6582 kV/cm
```
